Junctions of a Gaussian boron implant in an n-type wafer

**Question**

Boron is implanted through the flat surface x = 0 of a silicon wafer, with x measured into the wafer. The dose is Q = 1.0×10¹⁴ cm⁻², the mean range is R = 0.30 µm and the straggle, the standard deviation of the depth, is s = 0.07 µm. The wafer contains uniform donors of concentration N_B = 1.0×10¹⁶ cm⁻³. Take the as-implanted profile N(x) as Gaussian and count every boron atom as an ionised acceptor. A metallurgical junction is a depth at which N = N_B and the sign of the net doping changes.

**(a) Find the peak concentration, and justify normalising the Gaussian over the whole line although the wafer occupies x > 0.**

*Model answer.* Write

N(x) = N_p exp[−(x − R)²/(2s²)].

The dose is the number of atoms per unit area, so it is the integral of N over depth. With y = (x − R)/s and ∫ exp(−y²/2) dy = √(2π) over the whole line,

Q = N_p s √(2π), hence N_p = Q/(√(2π) s).

Since s = 7.0×10⁻⁶ cm,

N_p = 1.0×10¹⁴/(2.507 × 7.0×10⁻⁶) = 5.70×10¹⁸ cm⁻³.

The part of the Gaussian at x < 0 is the fraction

½ erfc(R/(√2 s)) = 9.1×10⁻⁶

of the dose. Restoring it to the wafer would raise N_p by the same relative amount, which is negligible here. For R comparable with s it would not be.

**(b) Find every metallurgical junction. State the conditions for their existence.**

*Model answer.* Setting N = N_B and taking the logarithm gives

(x − R)² = 2s² ln(N_p/N_B).

A square has two roots, so

x± = R ± u s, with u = √(2 ln(N_p/N_B)).

The numbers are

N_p/N_B = 569.9, ln(N_p/N_B) = 6.346, u = √12.691 = 3.562, u s = 0.249 µm,

x₊ = 0.300 + 0.249 = 0.549 µm,

x₋ = 0.300 − 0.249 = 0.051 µm.

Both lie in the wafer. Between them boron exceeds the donors and the net doping is p-type. Outside them it is n-type. At the surface the Gaussian gives 5.9×10¹⁴ cm⁻³, well below N_B. This model therefore predicts a buried p layer with two junctions.

Three conditions enter.

- The background must be of the opposite type. In a p-type wafer the same two depths would mark equal concentrations, but no junction.
- The peak must exceed the background. As N_p falls towards N_B, u tends to zero and the two junctions merge at R. Below that there are none.
- The shallow junction needs R > u s. With R = 0.20 µm and the other data unchanged, R < 0.249 µm, so the p region reaches the surface and only the deep junction remains.

**(c) Find the net acceptor dose between the two junctions.**

*Model answer.* The boron between them is, with y = (x − R)/s and then y = √2 t,

∫ N dx = (Q/√(2π)) ∫₋ᵤᵘ exp(−y²/2) dy = Q erf(u/√2).

The donors in the same layer number N_B × 2us per unit area and must be subtracted:

Q_net = Q erf(u/√2) − 2N_B u s.

The donor term is 2 × 10¹⁶ × 0.2494×10⁻⁴ = 5.0×10¹¹ cm⁻², and the result is

Q_net = 9.95×10¹³ cm⁻².

This is 0.5 % less than Q. Most of the loss is donor compensation. The boron lying outside the two junctions accounts for about 4×10¹⁰ cm⁻². The junction depths depend on the far tails of the profile, whereas the net dose depends on its bulk.

**(d) How does the deep junction respond to small changes of dose, range and straggle?**

*Model answer.* Insert N_p in the definition of u:

u² = 2[ln Q − ln s − ln(√(2π) N_B)].

Differentiating, with N_B fixed,

2u du = 2 d(ln Q) − 2 ds/s,

so ∂u/∂(ln Q) = 1/u and ∂u/∂s = −1/(us). Since x₊ = R + us,

∂x₊/∂(ln Q) = s/u = 0.0196 µm,

∂x₊/∂s = u + s ∂u/∂s = u − 1/u = 3.28,

∂x₊/∂R = 1.

Doubling the dose moves the junction by 13.3 nm. The linear estimate, 19.6 nm × ln 2 = 13.6 nm, is slightly larger because s/u decreases as u grows. An error of 1 nm in the straggle moves the junction by 3.3 nm, more than three times the effect of the same error in the range.

The term −1/u has a simple origin: at fixed dose, a wider profile has a lower peak. For u > 1 the widening wins and the deep junction moves down. For u < 1 the lower peak wins and the junction moves up.

**(e) Does the n-type skin above x₋ contain a neutral n region at 300 K? Assume no surface charge. Use the rough values 11.7 for the relative permittivity and n_i = 1.0×10¹⁰ cm⁻³ for the intrinsic density.**

*Model answer.* Suppose first that the skin holds no mobile carriers. Its charge density is q(N_B − N), positive above x₋ and negative below. Let the depleted layer end at a depth w where the total charge vanishes:

∫₀ʷ (N − N_B) dx = 0.

For the Gaussian this reads

(Q/2){erf[(w − R)/(√2 s)] + erf[R/(√2 s)]} = N_B w,

whose smallest nonzero root is w = 0.079 µm (a second root near Q/N_B = 100 µm has no bearing on the skin). With no surface charge the field E vanishes at x = 0, and by the choice of w it also vanishes at x = w. Gauss's law gives E′ = (q/ε)(N_B − N). Integrating by parts, the potential drop across the layer is

V = ∫₀ʷ E dx = [xE]₀ʷ − ∫₀ʷ x E′ dx = (q/ε) ∫₀ʷ x(N − N_B) dx = 0.026 V.

A neutral n region facing the p layer would need the built-in voltage. At w the net acceptor concentration is N(w) − N_B = 2.9×10¹⁶ cm⁻³. With Boltzmann statistics and kT/q = 0.0259 V,

V_bi = (kT/q) ln{[N(w) − N_B] N_B/n_i²} = 0.0259 × ln(2.9×10¹²) = 0.74 V.

The exposed donors supply about one twenty-eighth of this, so the skin is too thin to contain a neutral n region.

The value 0.026 V is not itself an accurate surface potential. It is close to kT/q, so holes from the p layer spill into the skin, and their positive charge increases the drop. Solving Poisson's equation numerically with Boltzmann electrons and holes gives 0.055 V between the surface and w, with about 3.7×10¹⁵ holes and only 3×10⁴ electrons per cm³ at the surface. This does not rescue the neutral region. Holes are plentiful only where the potential is within a few kT/q of its value in the p layer. Any larger drop would have to come from the depleted donors, and they are too few. The metallurgical junction at 0.051 µm is thus a crossing of two concentrations, without a usable n layer above it. Charge at a real surface or in an oxide could change the carrier population there.

**(f) The wafer is annealed near 1000 °C. Take a constant boron diffusivity D = 1.5×10⁻¹⁴ cm²/s, a rough value, and a surface that lets no boron out. Find the profile, the deep junction after 10 s and after 30 min, and the time at which the shallow junction disappears.**

*Model answer.* Let v = s² + 2Dt and try

G(x) = v^(−1/2) exp[−(x − R)²/(2v)].

Differentiation gives

∂G/∂v = G[(x − R)²/(2v²) − 1/(2v)],

∂²G/∂x² = G[(x − R)²/v² − 1/v] = 2 ∂G/∂v.

Because dv/dt = 2D, it follows that ∂G/∂t = 2D ∂G/∂v = D ∂²G/∂x². A Gaussian therefore stays Gaussian, and its variance grows by 2Dt.

The closed surface requires ∂N/∂x = 0 at x = 0. Adding an equal Gaussian centred at −R makes the profile even in x and meets this condition. With σ = √v,

N(x,t) = [Q/(√(2π) σ)] {exp[−(x − R)²/(2σ²)] + exp[−(x + R)²/(2σ²)]}.

At t = 0 the second term folds back into the wafer the 9.1×10⁻⁶ of the dose noted in part (a).

At the deep junction the image term is negligible for these anneals, so the formula of part (b) holds with s replaced by σ. After 30 min,

2Dt = 2 × 1.5×10⁻¹⁴ × 1800 = 5.4×10⁻¹¹ cm² = 0.0054 µm²,

σ = √(0.0049 + 0.0054) = 0.1015 µm,

and the junction lies at 0.651 µm, about 0.10 µm deeper than before. After 10 s, √(2Dt) is 5.5 nm. Because variances add, σ rises only to 0.0702 µm and the junction moves by less than 1 nm, to 0.550 µm.

For the shallow junction, combine the two exponentials:

N ∝ exp[−x²/(2σ²)] cosh(Rx/σ²),

∂(ln N)/∂x = [R tanh(Rx/σ²) − x]/σ².

For R > σ this slope is positive just inside the surface. Since tanh is concave for x > 0, the slope changes sign once there. The profile rises from a minimum at the surface to one maximum and then falls. The shallow junction therefore exists as long as N(0,t) < N_B, and it vanishes at the surface when

[2Q/(√(2π) σ)] exp[−R²/(2σ²)] = N_B.

The left side grows with time while σ < R, because its logarithm has the derivative (R² − v)/(2v²) with respect to v. The numerical root is t = 542 s, or about 9 min; for a profile that starts as the Gaussian cut off at x = 0, without the folded-back tail, it is about 548 s. After 10 s the formula gives a surface concentration of 1.2×10¹⁵ cm⁻³. The folded-back tail makes this too high for a profile that starts as the Gaussian cut off at x = 0, but either way the value is well below N_B and the shallow junction survives. After 30 min the surface concentration is 1.0×10¹⁷ cm⁻³ and the p region reaches the surface.

The constant D is an approximation. With the rough value n_i = 1×10¹⁹ cm⁻³ at this temperature, neutrality p − n = N and pn = n_i² give

p/n_i = N/(2n_i) + √[(N/(2n_i))² + 1] = 1.32

at the as-implanted peak, where N_B is negligible. If D were proportional to p/n_i, it would start about 32 % above its low-concentration value there. This figure depends on the rough n_i: with 7×10¹⁸ cm⁻³ it would be nearly 50 %. Drift of the ionised boron in the built-in field would raise the flux at the peak by a further factor of about 1.3 to 1.4. Both effects act mainly near the peak, and together they move the 30 min deep junction by only 2 to 3 nm. Implantation damage can also speed up boron diffusion for a time. That effect is not included, so the very small shift after 10 s should not be used as a process prediction.

**(g) How far can the as-implanted junctions be trusted if the profile is not Gaussian? Consider separately (i) a Pearson IV profile with the same dose, mean and straggle, skewness γ = −0.8 and kurtosis β = 4.5, and (ii) a Gaussian with 3 % of the dose moved to an exponential tail of decay length λ = 0.10 µm beyond R.**

*Model answer.* (i) In the scaled depth z = (x − R)/s, the Pearson density f obeys

f′ = (z − a) f/(b₀ + a z + b₂ z²).

Multiply by the denominator and by zⁿ, then integrate by parts with vanishing end terms. For the moments m_n = ∫ zⁿ f dz this gives

[1 + (n + 2)b₂] m_(n+1) + n a m_n + n b₀ m_(n−1) = 0.

The case n = 0 is met by m₁ = 0. Setting m₂ = 1, m₃ = γ and m₄ = β, the cases n = 1, 2, 3 become

b₀ = −(1 + 3b₂),

a = −γ(1 + 4b₂)/2,

(1 + 5b₂)β + 3aγ + 3b₀ = 0.

Substituting the first two in the third,

b₂ = −(2β − 3γ² − 6)/(10β − 12γ² − 18) = −1.08/19.32 = −0.056,

and then b₀ = −0.832 and a = 0.311. The denominator has no real zero, since a² < 4b₀b₂, so f is smooth. Integrating f′/f numerically and normalising gives the concentration Qf/s.

The deep junction moves up to 0.491 µm. The surface concentration becomes 2.8×10¹⁶ cm⁻³, above N_B, so the shallow junction is absent even before annealing. Negative skewness here means a longer tail towards the surface, and that tail fills the n skin; about 0.14 % of the dose now falls at x < 0. The kurtosis matters too: with γ = 0 and the same β = 4.5 the surface concentration is already 1.2×10¹⁶ cm⁻³, while the deep junction moves down to 0.607 µm.

(ii) For x > R the profile is

N = 0.97 N_Gauss + (0.03 Q/λ) exp[−(x − R)/λ].

The prefactor of the tail is 3×10¹² cm⁻²/10⁻⁵ cm = 3×10¹⁷ cm⁻³. If the tail alone sets the junction,

x₊ ≈ R + λ ln(3×10¹⁷/10¹⁶) = 0.30 + 0.10 × 3.40 = 0.640 µm.

The full root is 0.641 µm, so the Gaussian part contributes almost nothing there. Moving 3 % of the dose has shifted the junction by about 0.09 µm.

**Comparison with a real implant.** The range and straggle are rough values for boron implanted into silicon at about 100 keV. The skewness, kurtosis and channelled tail are illustrative choices, not fits to a measured profile. Real implants depart from the Gaussian because ions scatter back towards the surface and because some travel along open crystal channels. For the numbers chosen here, these departures move the deep junction by −0.06 µm and +0.09 µm respectively; these are examples, not bounds. As-implanted boron is also not fully active, so a working junction needs an anneal, and the 30 min anneal of part (f) adds about 0.10 µm in the Gaussian model. The Gaussian answer is about 0.55 µm before annealing. The channelled tail and the 30 min anneal each move it deeper by about 0.1 µm, and together they move it further than either alone, so 0.1 µm is not a bound on the error when both are unknown. The shallow junction should not be relied on: it is electrically ineffective under the assumptions of part (e), and either the assumed Pearson shape (skewness and kurtosis) or the longer anneal removes it. The values used are listed in the numerical output.

Numbers as computed

```
dose Q = 1.00e+14 cm^-2
mean range R = 0.300 um
straggle s = 0.070 um
donor background NB = 1.00e+16 cm^-3
peak concentration Np = 5.6992e+18 cm^-3
ratio Np/NB = 569.92
ln(Np/NB) = 6.3455
u = 3.5624
distance u s = 0.2494 um
shallow crossing = 0.0506 um = 50.6 nm
deep crossing = 0.5494 um = 549.4 nm
Gaussian fraction outside wafer = 9.11e-06
Gaussian surface concentration = 5.853e+14 cm^-3
net acceptor dose between crossings = 9.9465e+13 cm^-2
deep shift per unit ln Q, s/u = 0.01965 um
deep shift for doubled dose = 13.27 nm
deep shift per unit straggle, u-1/u = 3.2817
rough relative permittivity = 11.7
rough intrinsic density at 300 K = 1.0e+10 cm^-3
charge-balance depth w = 0.0791 um
net acceptors at w = 2.918e+16 cm^-3
largest drop from depleted skin = 0.0261 V
built-in voltage estimate = 0.742 V
rough diffusivity near 1000 C = 1.50e-14 cm^2/s
rough intrinsic density near 1000 C = 1.0e+19 cm^-3
p/ni at as-implanted peak near 1000 C = 1.325
anneal 10 s: sqrt(2Dt) = 5.48 nm
anneal 10 s: width = 0.0702 um
anneal 10 s: deep junction = 0.5501 um
anneal 10 s: surface boron = 1.234e+15 cm^-3
anneal 1800 s: sqrt(2Dt) = 73.48 nm
anneal 1800 s: width = 0.1015 um
anneal 1800 s: deep junction = 0.6508 um
anneal 1800 s: surface boron = 9.957e+16 cm^-3
time for shallow junction to vanish = 542 s
Pearson skewness = -0.80, kurtosis = 4.50
Pearson surface concentration = 2.815e+16 cm^-3
Pearson deep junction = 0.4907 um
channelled fraction = 0.030, tail length = 0.100 um
deep junction with channelled tail = 0.6405 um
```
